# Calibrating Committee Variances by Maximum Likelihood on Validation Data: test program

```python
# Result under test: if validation errors are Gaussian with variance
# alpha^2 * sigma^2 (sigma = committee standard deviation), the likelihood
# is largest at alpha^2 = mean(z^2), z = error / sigma.
# error = reference energy - committee mean; sigma^2 has divisor M - 1.
# Example: cubic surrogates of the RHF/cc-pVDZ energy curve of HF.
# Lengths are in nm, energies in meV, except for coordinates passed to PySCF
# (angstrom) and total energies taken from it (hartree).
import numpy as np
from numpy.polynomial import Chebyshev
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar
from scipy.stats import norm
from pyscf import gto, scf, cc

HARTREE_MEV = 1000 * physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(2024)


def run_rhf(length_nm, basis="cc-pvdz"):
    atoms = [["H", (0.0, 0.0, 0.0)], ["F", (0.0, 0.0, 10 * float(length_nm))]]
    mol = gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)
    mean_field = scf.RHF(mol)
    mean_field.conv_tol = 1e-11
    mean_field.kernel()
    assert mean_field.converged
    return mean_field


# ---------- reference curve ----------
R_LOW, R_HIGH = 0.080, 0.120
R_MID, R_HALF = 0.5 * (R_LOW + R_HIGH), 0.5 * (R_HIGH - R_LOW)
energy_zero = run_rhf(0.092).e_tot


def direct_energy(lengths):
    return np.array([(run_rhf(r).e_tot - energy_zero) * HARTREE_MEV
                     for r in np.atleast_1d(lengths)])


DEGREE = 13
reference = Chebyshev.interpolate(direct_energy, DEGREE, domain=[R_LOW, R_HIGH])
check_lengths = np.array([0.0813, 0.0977, 0.1189])
interpolation_error = np.max(np.abs(
    reference(check_lengths) - direct_energy(check_lengths)))
assert interpolation_error < 1e-2

# ---------- committee of cubic fits to random subsets ----------
M, N_TRAIN, N_SUBSET, N_VAL = 16, 24, 18, 100


def scaled(lengths):
    return (np.asarray(lengths) - R_MID) / R_HALF


r_train = R_LOW + (np.arange(N_TRAIN) + 0.5) * (R_HIGH - R_LOW) / N_TRAIN
e_train = reference(r_train)
members = []
for _ in range(M):
    chosen = rng.choice(N_TRAIN, N_SUBSET, replace=False)
    members.append(np.polyfit(scaled(r_train[chosen]), e_train[chosen], 3))


def predict(lengths):
    return np.array([np.polyval(c, scaled(lengths)) for c in members])


def error_and_sigma(lengths):
    y = predict(lengths)
    return reference(lengths) - y.mean(axis=0), y.std(axis=0, ddof=1)


r_val = rng.uniform(R_LOW, R_HIGH, N_VAL)
err_val, sig_val = error_and_sigma(r_val)
z2_val = (err_val / sig_val) ** 2
alpha2 = z2_val.mean()
alpha = np.sqrt(alpha2)


# ---------- likelihood maximum, curvature and gain ----------
def nll(log_alpha2):
    return -norm.logpdf(err_val, scale=sig_val * np.exp(log_alpha2 / 2)).sum()


search = minimize_scalar(nll, bounds=(-8, 12), method="bounded",
                         options={"xatol": 1e-9})
alpha2_search = np.exp(search.x)
assert abs(alpha2_search / alpha2 - 1) < 1e-5
step = 1e-2
centre = np.log(alpha2)
curvature = (nll(centre + step) - 2 * nll(centre) + nll(centre - step)) / step**2
assert abs(curvature / (N_VAL / 2) - 1) < 1e-4
gain = (nll(0.0) - nll(centre)) / N_VAL
gain_formula = 0.5 * (alpha2 - 1 - np.log(alpha2))
assert abs(gain - gain_formula) < 1e-8 * (1 + gain)

# ---------- whole range as the population ----------
N_GRID = 8000
r_grid = R_LOW + (np.arange(N_GRID) + 0.5) * (R_HIGH - R_LOW) / N_GRID
err_grid, sig_grid = error_and_sigma(r_grid)
z2_grid = (err_grid / sig_grid) ** 2
alpha2_population = z2_grid.mean()
se_general = np.sqrt(z2_grid.var() / N_VAL)
se_gaussian = alpha2_population * np.sqrt(2 / N_VAL)
assert abs(alpha2 - alpha2_population) < 4 * se_general
repeat_err, repeat_sig = error_and_sigma(rng.uniform(R_LOW, R_HIGH, (3000, N_VAL)))
se_repeated = ((repeat_err / repeat_sig) ** 2).mean(axis=1).std()
assert abs(se_repeated / se_general - 1) < 0.10

score_raw = -norm.logpdf(err_grid, scale=sig_grid).mean()
score_cal = -norm.logpdf(err_grid, scale=alpha * sig_grid).mean()
constant_bar = np.sqrt(np.mean(err_val**2))
score_constant = -norm.logpdf(err_grid, scale=constant_bar).mean()
assert alpha > 1 and score_cal < score_raw
cover_raw = np.mean(z2_grid < 1)
cover_cal = np.mean(z2_grid < alpha2)
inner = np.abs(scaled(r_grid)) < 0.5
z2_inner = z2_grid[inner].mean() / alpha2
z2_outer = z2_grid[~inner].mean() / alpha2

# ---------- squared error: misfit shared by every cubic, and the rest ----------
best_cubic = np.polyval(np.polyfit(scaled(r_grid), reference(r_grid), 3),
                        scaled(r_grid))
mse_total = np.mean(err_grid**2)
mse_misfit = np.mean((reference(r_grid) - best_cubic) ** 2)
mse_rest = np.mean((best_cubic - predict(r_grid).mean(axis=0)) ** 2)
assert abs((mse_misfit + mse_rest) / mse_total - 1) < 1e-6
assert mse_misfit > 0.5 * mse_total
assert mse_misfit > np.mean(sig_grid**2)

# ---------- rescaled members and an energy difference ----------
r_pair = np.array([0.092, 0.105])
y_pair = predict(r_pair)
y_pair_scaled = y_pair.mean(axis=0) + alpha * (y_pair - y_pair.mean(axis=0))
diff_raw = y_pair[:, 1] - y_pair[:, 0]
diff_scaled = y_pair_scaled[:, 1] - y_pair_scaled[:, 0]
spread_raw, spread_scaled = diff_raw.std(ddof=1), diff_scaled.std(ddof=1)
assert abs(diff_scaled.mean() - diff_raw.mean()) < 1e-8
assert abs(spread_scaled**2 / (alpha2 * spread_raw**2) - 1) < 1e-8
spread_independent = np.sqrt(np.sum(y_pair_scaled.var(axis=0, ddof=1)))
diff_reference = reference(r_pair[1]) - reference(r_pair[0])
diff_error = diff_reference - diff_raw.mean()

# ---------- errors of the reference, invisible to the calibration ----------
correlated = []
for length in r_pair:
    solver = cc.CCSD(run_rhf(length))
    solver.kernel()
    assert solver.converged
    correlated.append(solver.e_tot + solver.ccsd_t())
diff_ccsdt = (correlated[1] - correlated[0]) * HARTREE_MEV
diff_tz = (run_rhf(r_pair[1], "cc-pvtz").e_tot
           - run_rhf(r_pair[0], "cc-pvtz").e_tot) * HARTREE_MEV

# ---------- known alpha: precision of two estimators ----------
TRUE_ALPHA2 = 4.0
s_fixed = rng.lognormal(0.0, 0.8, N_VAL)
draws = np.sqrt(TRUE_ALPHA2) * s_fixed * rng.standard_normal((20000, N_VAL))
ml_estimates = np.mean((draws / s_fixed) ** 2, axis=1)
pooled_estimates = np.sum(draws**2, axis=1) / np.sum(s_fixed**2)
sd_ml = TRUE_ALPHA2 * np.sqrt(2 / N_VAL)
sd_pooled = TRUE_ALPHA2 * np.sqrt(2 * np.sum(s_fixed**4)) / np.sum(s_fixed**2)
assert abs(ml_estimates.mean() - TRUE_ALPHA2) < 0.03
assert abs(pooled_estimates.mean() - TRUE_ALPHA2) < 0.05
assert abs(ml_estimates.std() / sd_ml - 1) < 0.03
assert abs(pooled_estimates.std() / sd_pooled - 1) < 0.04
assert pooled_estimates.std() > ml_estimates.std()

# ---------- known alpha: small committee ----------
M_SMALL, N_MC = 8, 400000
s_true = rng.lognormal(0.0, 0.5, N_MC)
votes = s_true[:, None] * rng.standard_normal((N_MC, M_SMALL))
truth = np.sqrt(TRUE_ALPHA2) * s_true * rng.standard_normal(N_MC)
err_mc, var_mc = truth - votes.mean(axis=1), votes.var(axis=1, ddof=1)
mean_z2_mc = np.mean(err_mc**2 / var_mc)
inflation = (M_SMALL - 1) / (M_SMALL - 3)
mean_z2_formula = (TRUE_ALPHA2 + 1 / M_SMALL) * inflation
recovered = mean_z2_mc / inflation - 1 / M_SMALL
overstatement = mean_z2_mc * var_mc.mean() / np.mean(err_mc**2)
assert abs(mean_z2_mc / mean_z2_formula - 1) < 0.02
assert abs(recovered - TRUE_ALPHA2) < 0.08
assert abs(overstatement / inflation - 1) < 0.03
alpha2_corrected = alpha2 * (M - 3) / (M - 1) - 1 / M

# ---------- output ----------
print(f"HF, RHF/cc-pVDZ, bond length {R_LOW:.3f} to {R_HIGH:.3f} nm")
print(f"interpolation nodes {DEGREE + 1}, max error {interpolation_error:.1e} meV")
print(f"members {M}, training {N_TRAIN}, subset {N_SUBSET}, validation {N_VAL}")
print("first validation points: r/nm, error/meV, sigma/meV, z^2")
for k in range(4):
    print(f"  {r_val[k]:.4f} {err_val[k]:9.3f} {sig_val[k]:8.3f} {z2_val[k]:9.3f}")
print(f"alpha^2 = mean z^2: {alpha2:.4f}")
print(f"alpha^2 from numerical search: {alpha2_search:.4f}")
print(f"alpha: {alpha:.4f}")
print(f"curvature in ln alpha^2: {curvature:.3f}")
print(f"validation gain per point: {gain:.4f} nat")
print(f"population alpha^2: {alpha2_population:.4f}")
print(f"sd of alpha^2, general formula: {se_general:.4f}")
print(f"sd of alpha^2, repeated draws: {se_repeated:.4f}")
print(f"sd of alpha^2, Gaussian formula: {se_gaussian:.4f}")
print(f"population rms error: {np.sqrt(mse_total):.3f} meV")
print(f"rms misfit of best cubic: {np.sqrt(mse_misfit):.3f} meV")
print(f"misfit share of squared error: {100 * mse_misfit / mse_total:.2f} %")
print(f"rms raw sigma: {np.sqrt(np.mean(sig_grid**2)):.3f} meV")
print(f"rms calibrated sigma: {alpha * np.sqrt(np.mean(sig_grid**2)):.3f} meV")
print(f"score per point (energies in meV), raw: {score_raw:.4f} nat")
print(f"score per point, calibrated: {score_cal:.4f} nat")
print(f"score per point, constant bar: {score_constant:.4f} nat")
print(f"constant bar: {constant_bar:.3f} meV")
print(f"coverage of one sigma, raw: {100 * cover_raw:.1f} %")
print(f"coverage of one sigma, calibrated: {100 * cover_cal:.1f} %")
print(f"Gaussian coverage: {100 * (2 * norm.cdf(1) - 1):.1f} %")
print(f"calibrated mean z^2, inner half: {z2_inner:.3f}")
print(f"calibrated mean z^2, outer half: {z2_outer:.3f}")
print(f"E({r_pair[1]:.3f} nm) - E({r_pair[0]:.3f} nm), RHF: {diff_reference:.2f} meV")
print(f"  committee mean: {diff_raw.mean():.2f} meV")
print(f"  actual error: {diff_error:.2f} meV")
print(f"  raw spread: {spread_raw:.3f} meV")
print(f"  rescaled spread: {spread_scaled:.3f} meV")
print(f"  if treated as independent: {spread_independent:.3f} meV")
print(f"  CCSD(T) minus RHF: {diff_ccsdt - diff_reference:.2f} meV")
print(f"  RHF cc-pVTZ minus cc-pVDZ: {diff_tz - diff_reference:.2f} meV")
print(f"known alpha^2: {TRUE_ALPHA2:.1f}, points per set: {N_VAL}")
print(f"  sd, mean ratio: {ml_estimates.std():.4f}, formula {sd_ml:.4f}")
print(f"  sd, pooled: {pooled_estimates.std():.4f}, formula {sd_pooled:.4f}")
print(f"small committee, members: {M_SMALL}")
print(f"  mean z^2: {mean_z2_mc:.4f}, formula {mean_z2_formula:.4f}")
print(f"  recovered alpha0^2: {recovered:.4f}")
print(f"  variance overstated by: {overstatement:.4f}, formula {inflation:.4f}")
print(f"HF alpha0^2 if sampling model held: {alpha2_corrected:.4f}")
print("PASS")
```

Output:

```
HF, RHF/cc-pVDZ, bond length 0.080 to 0.120 nm
interpolation nodes 14, max error 3.0e-09 meV
members 16, training 24, subset 18, validation 100
first validation points: r/nm, error/meV, sigma/meV, z^2
  0.0994    10.150    2.558    15.739
  0.1009     9.524    2.214    18.505
  0.0917    -2.636    2.579     1.045
  0.0909    -4.862    2.405     4.087
alpha^2 = mean z^2: 7.5436
alpha^2 from numerical search: 7.5436
alpha: 2.7466
curvature in ln alpha^2: 50.000
validation gain per point: 2.2614 nat
population alpha^2: 7.4307
sd of alpha^2, general formula: 0.6315
sd of alpha^2, repeated draws: 0.6260
sd of alpha^2, Gaussian formula: 1.0509
population rms error: 10.233 meV
rms misfit of best cubic: 9.839 meV
misfit share of squared error: 92.44 %
rms raw sigma: 5.491 meV
rms calibrated sigma: 15.081 meV
score per point (energies in meV), raw: 5.8260 nat
score per point, calibrated: 3.6135 nat
score per point, constant bar: 3.7481 nat
constant bar: 10.866 meV
coverage of one sigma, raw: 20.3 %
coverage of one sigma, calibrated: 57.0 %
Gaussian coverage: 68.3 %
calibrated mean z^2, inner half: 1.074
calibrated mean z^2, outer half: 0.896
E(0.105 nm) - E(0.092 nm), RHF: 534.40 meV
  committee mean: 529.39 meV
  actual error: 5.01 meV
  raw spread: 3.293 meV
  rescaled spread: 9.043 meV
  if treated as independent: 8.396 meV
  CCSD(T) minus RHF: -154.64 meV
  RHF cc-pVTZ minus cc-pVDZ: 30.06 meV
known alpha^2: 4.0, points per set: 100
  sd, mean ratio: 0.5686, formula 0.5657
  sd, pooled: 1.3629, formula 1.3524
small committee, members: 8
  mean z^2: 5.7809, formula 5.7750
  recovered alpha0^2: 4.0042
  variance overstated by: 1.3978, formula 1.4000
HF alpha0^2 if sampling model held: 6.4753
PASS
```
